# Dislocation-free square mesas on a wafer with random threading dislocations: a numerical check

```python
# Result under test: for randomly placed threading dislocations of density rho,
# a square mesa of side L is dislocation-free with probability exp(-rho L^2),
# so the largest side with clean probability p is L = sqrt(-ln(p)/rho).
# Lengths are in micrometres (um), and densities in the code are per um^2.
# Simulation: lines are scattered on a 1 cm^2 wafer with one mesa site per
# 10 um x 10 um cell; each site's critical side is the side at which a square
# growing from the cell corner first meets a line.
import numpy as np
from scipy.integrate import quad
from scipy.stats import gamma

rng = np.random.default_rng(20240)
UM2_PER_CM2 = 1.0e8
WAFER = 1.0e4      # wafer edge, um
PITCH = 10.0       # mesa pitch, um
CELLS = int(WAFER / PITCH)

density_cm2 = 1.0e6
rho = density_cm2 / UM2_PER_CM2
p_clean = 0.90


def largest_side(density, probability):
    return np.sqrt(-np.log(probability) / density)


def locate(x, y):
    """Cell number and offsets from the cell corner, on a periodic wafer."""
    x, y = np.mod(x, WAFER), np.mod(y, WAFER)
    i = np.minimum((x / PITCH).astype(int), CELLS - 1)
    j = np.minimum((y / PITCH).astype(int), CELLS - 1)
    return i * CELLS + j, x - i * PITCH, y - j * PITCH


def simulated_side(point_sets):
    """Side at which a fraction 1 - p_clean of the sites has met a line."""
    critical = np.full(CELLS * CELLS, PITCH)
    for x, y in point_sets:
        cell, u, v = locate(x, y)
        np.minimum.at(critical, cell, np.maximum(u, v))
    return np.quantile(critical, 1.0 - p_clean)


def scatter(number):
    return rng.uniform(0, WAFER, number), rng.uniform(0, WAFER, number)


# The quantile of a million sites has a standard error of at most about
# 0.007 um in the cases below; the tolerance is about four times that.
TOL = 0.03

# Main result
side = largest_side(rho, p_clean)
mean_count = rho * side**2
number = int(density_cm2)
x, y = scatter(number)
side_sim = simulated_side([(x, y)])
assert abs(side_sim - side) < TOL

# Fraction of mesas holding exactly one line, by direct counting
cell, u, v = locate(x, y)
inside = np.maximum(u, v) < side
counts = np.bincount(cell[inside], minlength=CELLS * CELLS)
clean_sim = np.mean(counts == 0)
single_sim = np.mean(counts == 1)
single = mean_count * np.exp(-mean_count)
assert abs(clean_sim - p_clean) < 0.0015
assert abs(single_sim - single) < 0.0015

# Finite number of lines on 1 cm^2 against the exponential law
finite = np.exp(number * np.log1p(-side**2 / WAFER**2))
finite_error = abs(finite - np.exp(-mean_count))
assert finite_error < 1e-7

# Scaling with density
side_4 = largest_side(4 * rho, p_clean)
side_4_sim = simulated_side([scatter(4 * number)])
assert abs(side_4_sim - side_4) < TOL
side_high = largest_side(100 * rho, p_clean)

# Common estimates
spacing = rho**-0.5
clean_at_spacing = np.exp(-rho * spacing**2)
side_linear = np.sqrt((1 - p_clean) / rho)
assert abs(side_sim - side_linear) > TOL

# Inclined lines: sideways drift over the mesa height, random direction,
# for an etched mesa that must be free of lines over its whole height
height, tilt_deg = 1.0, 10.0
drift = height * np.tan(np.radians(tilt_deg))
area0 = -np.log(p_clean) / rho
side_tilt = -2 * drift / np.pi + np.sqrt((2 * drift / np.pi)**2 + area0)
x, y = scatter(number)
phi = rng.uniform(0, 2 * np.pi, number)
dx, dy = drift * np.cos(phi), drift * np.sin(phi)
side_tilt_sim = simulated_side(
    (x + t * dx, y + t * dy) for t in np.linspace(0, 1, 11))
assert abs(side_tilt_sim - side_tilt) < TOL

# All lines in pairs of fixed separation and random direction
sep = 0.5
side_pair = -2 * sep / np.pi + np.sqrt(
    (2 * sep / np.pi)**2 + sep**2 / np.pi + 2 * area0)
x, y = scatter(number // 2)
phi = rng.uniform(0, 2 * np.pi, number // 2)
side_pair_sim = simulated_side(
    [(x, y), (x + sep * np.cos(phi), y + sep * np.sin(phi))])
assert abs(side_pair_sim - side_pair) < TOL

# Uneven density: gamma distribution with the same mean
spread = 0.5
shape = 1 / spread**2
side_uneven = np.sqrt(shape * (p_clean**(-1 / shape) - 1) / rho)
local = gamma(a=shape, scale=rho / shape)
averaged, _ = quad(lambda r: np.exp(-r * side_uneven**2) * local.pdf(r),
                   0, 20 * rho, epsabs=1e-11, limit=200)
assert abs(averaged - p_clean) < 1e-7

# Uncertainty of the side when rho comes from an etch-pit count,
# for independent lines of uniform density
field = 100.0
expected_pits = rho * field**2
relative_error = 0.5 / np.sqrt(expected_pits)
pits = rng.poisson(expected_pits, 200000)
estimates = largest_side(pits / field**2, p_clean)
relative_error_sim = np.std(estimates) / side
# The first-order formula omits terms smaller by about 1/expected_pits.
assert abs(relative_error_sim - relative_error) < 0.002

print(f"dislocation density: {density_cm2:.1e} cm^-2")
print(f"same density: {rho:.4f} um^-2")
print(f"required clean probability: {p_clean:.2f}")
print(f"-ln(p), mean lines per mesa: {mean_count:.5f}")
print(f"largest mesa area: {side**2:.3f} um^2")
print(f"largest mesa side: {side:.3f} um")
print(f"largest mesa side: {side * 1e-4:.3e} cm")
print(f"side from simulation: {side_sim:.3f} um")
print(f"simulated mesa sites: {CELLS * CELLS}")
print(f"clean fraction, simulation: {clean_sim:.4f}")
print(f"exactly one line, formula: {single:.4f}")
print(f"exactly one line, simulation: {single_sim:.4f}")
print(f"two or more lines, formula: {1 - p_clean - single:.4f}")
print(f"error of exponential law on 1 cm^2: {finite_error:.1e}")
print(f"side of square with one line on average, rho^(-1/2): {spacing:.2f} um")
print(f"clean probability at that side: {clean_at_spacing:.3f}")
print(f"side from 1 - rho L^2 = p: {side_linear:.3f} um")
print(f"side at 4 times the density: {side_4:.3f} um")
print(f"  simulation: {side_4_sim:.3f} um")
print(f"side at {100 * density_cm2:.1e} cm^-2: {side_high:.3f} um")
print(f"mesa height: {height:.1f} um")
print(f"line tilt: {tilt_deg:.0f} degrees")
print(f"sideways drift: {drift:.3f} um")
print(f"side with inclined lines: {side_tilt:.3f} um")
print(f"  simulation: {side_tilt_sim:.3f} um")
print(f"  change: {100 * (side_tilt / side - 1):.1f} per cent")
print(f"pair separation: {sep:.1f} um")
print(f"side with all lines paired: {side_pair:.3f} um")
print(f"  simulation: {side_pair_sim:.3f} um")
print(f"  change: {100 * (side_pair / side - 1):.1f} per cent")
print(f"relative density spread: {100 * spread:.0f} per cent")
print(f"side with uneven density: {side_uneven:.3f} um")
print(f"  change: {100 * (side_uneven / side - 1):.2f} per cent")
print(f"etch-pit field edge: {field:.0f} um")
print(f"expected etch pits: {expected_pits:.0f}")
print(f"side uncertainty, formula: {100 * relative_error:.1f} per cent")
print(f"  random draws: {100 * relative_error_sim:.1f} per cent")
print(f"side uncertainty: {relative_error * side:.2f} um")
print("finished without a failed check")
```

Running it gives:

```
dislocation density: 1.0e+06 cm^-2
same density: 0.0100 um^-2
required clean probability: 0.90
-ln(p), mean lines per mesa: 0.10536
largest mesa area: 10.536 um^2
largest mesa side: 3.246 um
largest mesa side: 3.246e-04 cm
side from simulation: 3.249 um
simulated mesa sites: 1000000
clean fraction, simulation: 0.9002
exactly one line, formula: 0.0948
exactly one line, simulation: 0.0946
two or more lines, formula: 0.0052
error of exponential law on 1 cm^2: 5.0e-09
side of square with one line on average, rho^(-1/2): 10.00 um
clean probability at that side: 0.368
side from 1 - rho L^2 = p: 3.162 um
side at 4 times the density: 1.623 um
  simulation: 1.622 um
side at 1.0e+08 cm^-2: 0.325 um
mesa height: 1.0 um
line tilt: 10 degrees
sideways drift: 0.176 um
side with inclined lines: 3.136 um
  simulation: 3.125 um
  change: -3.4 per cent
pair separation: 0.5 um
side with all lines paired: 4.292 um
  simulation: 4.291 um
  change: 32.2 per cent
relative density spread: 50 per cent
side with uneven density: 3.267 um
  change: 0.66 per cent
etch-pit field edge: 100 um
expected etch pits: 100
side uncertainty, formula: 5.0 per cent
  random draws: 5.1 per cent
side uncertainty: 0.16 um
finished without a failed check
```
